# Surfactant Coverage and Surface Free Energy at Fixed Chemical Potential: test program

```python
"""Surface free-energy reduction by a noninteracting adsorbed surfactant.

Result under test, per adsorption site at fixed chemical potential mu:
    R = a*(gamma_clean - gamma) = kT ln(1+z) = -kT ln(1-theta)
a: site area; theta = z/(1+z): equilibrium coverage; z = exp((mu-f)/kT);
f = -E - kT ln q: free energy of one adsorbed atom (well depth E,
vibrational partition function q). Energy zero: atom at rest in vacuum.
Energies are in eV. The parameters are round model values in the rough
regime of Sb-mediated growth of Ge on Si(001), not computed properties.
The vapour is modelled as single atoms. Real antimony vapour in this regime
is mostly molecular, which makes R much smaller, so the values of R here
are not estimates for antimony.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import gammaln

EV = const.e
KB = const.k / EV
TORR = const.torr

temperature = 900.0       # K
pressure = 1e-7           # Torr
mass_u = 120.0            # atomic mass units
binding = 3.2             # eV, well depth
quantum = 0.015           # eV, each of three vibrational modes
site_area = 0.15          # nm^2
mass = mass_u * const.atomic_mass


def wavelength(T):
    """Thermal wavelength in m."""
    return const.h / np.sqrt(2 * np.pi * mass * const.k * T)


def vapour_mu(T, p_torr):
    return KB * T * np.log(p_torr * TORR * wavelength(T)**3 / (const.k * T))


def vibration_q(T):
    return (2 * np.sinh(quantum / (2 * KB * T)))**-3


def adsorbed_f(T, depth):
    return -depth - KB * T * np.log(vibration_q(T))


def langmuir(T, p_torr, depth):
    """Return z, coverage and reduction per site from the derived formulas."""
    z = np.exp((vapour_mu(T, p_torr) - adsorbed_f(T, depth)) / (KB * T))
    theta = z / (1 + z)
    return z, theta, -KB * T * np.log(1 - theta)


kT = KB * temperature
mu = vapour_mu(temperature, pressure)
q = vibration_q(temperature)
f = adsorbed_f(temperature, binding)
z, theta, R = langmuir(temperature, pressure, binding)

# Vibrational partition function from an explicit sum over levels.
levels = (np.arange(4000) + 0.5) * quantum
assert abs(np.exp(-levels / kT).sum()**3 / q - 1) < 1e-10

# Vapour chemical potential from explicit levels of an atom in a cubic box.
# The finite box gives a relative edge error of order wavelength/box.
box = 50e-9
n = np.arange(1, 150001, dtype=float)
box_levels = const.h**2 * n**2 / (8 * mass * box**2)
Z_box = np.exp(-box_levels / (const.k * temperature)).sum()**3
atoms_in_box = pressure * TORR * box**3 / (const.k * temperature)
assert abs(-kT * np.log(Z_box / atoms_in_box) - mu) < 5e-5

# Enumerate every occupation pattern of a ten-site surface.
SITES = 10
patterns = (np.arange(2**SITES)[:, None] >> np.arange(SITES)) & 1
occupied = patterns.sum(axis=1)


def enumerate_surface(mu_value):
    weights = np.exp(occupied * (mu_value - f) / kT)
    total = weights.sum()
    coverage = (weights * occupied).sum() / total / SITES
    return coverage, kT * np.log(total) / SITES


theta_enum, R_enum = enumerate_surface(mu)
assert abs(theta_enum - theta) < 1e-10
assert abs(R_enum - R) < 1e-10

# Gibbs adsorption equation: integrate the enumerated coverage over mu.
R_gibbs = quad(lambda m: enumerate_surface(m)[0], mu - 40 * kT, mu,
               epsabs=1e-10, limit=200)[0]
assert abs(R_gibbs - R) < 1e-8

# Dilute limit: the layer acts as a two-dimensional ideal gas.
theta_dilute, R_dilute = enumerate_surface(mu - 10 * kT)
assert abs(R_dilute / (kT * theta_dilute) - 1) < 1e-3

# Most probable atom number on a large lattice, and its mixing entropy.
# The largest term differs from the full sum by order ln(M)/M per site.
M = 200000
N = np.arange(M + 1, dtype=float)
log_ways = gammaln(M + 1) - gammaln(N + 1) - gammaln(M - N + 1)
log_terms = log_ways + N * (mu - f) / kT
best = int(np.argmax(log_terms))
assert abs(best / M - theta) < 2 / M
mixing = kT * log_ways[best] / M
energetic = best / M * (mu - f)
assert abs(energetic + mixing - R) < 1e-4 * kT
helmholtz = best / M * f - mixing
assert abs(helmholtz - (mu * theta - R)) < 1e-4


# Lateral interactions: square lattice wrapped on a cylinder.
def strip(width, w, mu_value):
    """Coverage and reduction for neighbour energy w (positive repels)."""
    bits = ((np.arange(2**width)[:, None] >> np.arange(width)) & 1).astype(float)
    count = bits.sum(axis=1)
    pairs = (bits * np.roll(bits, 1, axis=1)).sum(axis=1)
    row = w * pairs - (mu_value - f) * count
    matrix = np.exp(-((row[:, None] + row[None, :]) / 2
                      + w * bits @ bits.T) / kT)
    values, vectors = np.linalg.eigh(matrix)
    coverage = (vectors[:, -1]**2 * count).sum() / width
    return coverage, kT * np.log(values[-1]) / width


theta_zero, R_zero = strip(8, 0.0, mu)
assert abs(theta_zero - theta) < 1e-8 and abs(R_zero - R) < 1e-8
neighbour = 0.05
interacting = {}
for w in (neighbour, -neighbour):
    cov, red = strip(8, w, mu)
    shift = red - strip(6, w, mu)[1]
    assert abs(shift) < 1e-3
    step = 1e-4
    slope = (strip(8, w, mu + step)[1] - strip(8, w, mu - step)[1]) / (2 * step)
    assert abs(slope - cov) < 1e-5
    logarithm = -kT * np.log(1 - cov)
    assert (red - logarithm) * np.sign(w) > 0.01
    interacting[w] = (cov, red, logarithm, shift)

# Higher layers, each atom bound with a smaller depth on top of another.
upper_binding = 2.7
z_upper = z * np.exp((upper_binding - binding) / kT)
assert z_upper < 1        # otherwise the surfactant would condense
stack_sum = 1 + sum(z * z_upper**h for h in range(200))
R_layers = kT * np.log(stack_sum)
assert abs(stack_sum - (1 + z / (1 - z_upper))) < 1e-9

# Fourfold electronic degeneracy of the free atom at the same pressure.
z_deg = z / 4
theta_deg = z_deg / (1 + z_deg)
R_deg = kT * np.log(1 + z_deg)

# Arrival rate per empty site, with unit sticking there and none elsewhere.
arrival = (pressure * TORR * site_area * 1e-18
           / np.sqrt(2 * np.pi * mass * const.k * temperature))
speed = np.sqrt(const.k * temperature / mass)
density = pressure * TORR / (const.k * temperature)
mean_inward = speed * quad(lambda u: u * np.exp(-u*u/2) / np.sqrt(2*np.pi),
                           0, np.inf)[0]
assert abs(density * mean_inward * site_area * 1e-18 / arrival - 1) < 1e-8
desorption = arrival / z  # detailed balance with the vapour

# Loss of adsorbed atoms into the growing film.
growth_rate = 0.1         # monolayers per second
lost_fraction = 0.01      # of the adsorbed atoms, per monolayer grown
loss = growth_rate * lost_fraction


def master_equation(down):
    """Steady pattern probabilities and slowest rate for three sites."""
    G = np.zeros((8, 8))
    for s in range(8):
        for site in range(3):
            rate = down if (s >> site) & 1 else arrival
            G[s ^ (1 << site), s] += rate
            G[s, s] -= rate
    values, vectors = np.linalg.eig(G)
    order = np.argsort(np.abs(values))
    steady = np.real(vectors[:, order[0]])
    return steady / steady.sum(), abs(values[order[1]])


three = np.array([bin(s).count("1") for s in range(8)])
prob_eq, slow_eq = master_equation(desorption)
assert abs((prob_eq * three).sum() / 3 - theta) < 1e-9
assert abs(slow_eq / (arrival / theta) - 1) < 1e-8
prob_loss, slow_loss = master_equation(desorption + loss)
theta_loss = arrival / (arrival + desorption + loss)
assert abs((prob_loss * three).sum() / 3 - theta_loss) < 1e-9
# The steady patterns are those of equilibrium at a shifted mu.
mu_layer = f + kT * np.log(theta_loss / (1 - theta_loss))
boltzmann = np.exp(three * (mu_layer - f) / kT)
assert np.allclose(prob_loss, boltzmann / boltzmann.sum(), atol=1e-9)
R_loss = kT * np.log(boltzmann.sum()) / 3
assert abs(R_loss + kT * np.log(1 - theta_loss)) < 1e-9

# Vapour displaced by a layer 0.3 nm thick.
thickness = 0.3
displaced = pressure * TORR * site_area * thickness * 1e-27 / EV
assert displaced < 1e-10

to_J_m2 = EV / 1e-18      # eV/nm^2 to J/m^2
print(f"temperature: {temperature:.0f} K; kT: {kT:.5f} eV")
print(f"pressure: {pressure:.1e} Torr; atomic mass: {mass_u:.0f} u")
print(f"binding: {binding:.2f} eV; vibrational quantum: {quantum:.3f} eV")
print(f"site area: {site_area:.2f} nm^2")
print(f"thermal wavelength: {wavelength(temperature)*1e9:.6f} nm")
print(f"vibrational partition function q: {q:.2f}")
print(f"chemical potential mu: {mu:.4f} eV")
print(f"adsorbed-atom free energy f: {f:.4f} eV")
print(f"mu - f: {mu-f:.4f} eV; z: {z:.3f}")
print(f"coverage theta: {theta:.5f}; empty fraction: {1-theta:.5f}")
print(f"reduction R, formula: {R:.5f} eV/site")
print(f"R, enumeration of {SITES} sites: {R_enum:.5f} eV/site")
print(f"R, Gibbs integral: {R_gibbs:.5f} eV/site")
print(f"reduction per area: {R/site_area:.4f} eV/nm^2")
print(f"reduction per area: {R/site_area*to_J_m2:.4f} J/m^2")
print(f"part theta*(mu-f): {energetic:.5f} eV/site")
print(f"part T*s_mix: {mixing:.5f} eV/site")
print(f"Helmholtz change: {helmholtz:.4f} eV/site")
print(f"dilute test: theta {theta_dilute:.6f}, "
      f"R/(kT theta) {R_dilute/(kT*theta_dilute):.6f}")
for c in (0.1, 0.5, 0.9, 0.99):
    print(f"at theta {c:.2f}: R = {-kT*np.log(1-c):.5f} eV/site")
for T in (800.0, 1000.0):
    zt, ct, rt = langmuir(T, pressure, binding)
    print(f"at {T:.0f} K, same pressure: theta {ct:.5f}, R {rt:.5f} eV/site")
for change in (-0.1, 0.1):
    ze, ce, re = langmuir(temperature, pressure, binding + change)
    print(f"binding {change:+.1f} eV: theta {ce:.5f}, R {re:.5f} eV/site")
for w, (cov, red, logarithm, shift) in interacting.items():
    print(f"neighbour energy {w:+.2f} eV: theta {cov:.5f}")
    print(f"  true R {red:.5f}, -kT ln(1-theta) {logarithm:.5f} eV/site")
    print(f"  shift of R, width 6 to 8: {shift:.1e} eV/site")
print(f"upper-layer binding: {upper_binding:.1f} eV; z_upper: {z_upper:.4f}")
print(f"R with upper layers: {R_layers:.5f} eV/site")
print(f"degenerate free atom: theta {theta_deg:.5f}, R {R_deg:.5f} eV/site")
print(f"arrival rate per empty site: {arrival:.5f} 1/s")
print(f"desorption rate per atom: {desorption:.6f} 1/s")
print(f"coverage relaxation time: {1/slow_eq:.1f} s")
print(f"growth rate: {growth_rate:.2f} monolayer/s")
print(f"fraction lost per monolayer: {lost_fraction:.2f}")
print(f"incorporation rate per atom: {loss:.4f} 1/s")
print(f"with incorporation: theta {theta_loss:.5f}, R {R_loss:.5f} eV/site")
print(f"layer mu minus vapour mu: {mu_layer-mu:.4f} eV")
print(f"displaced vapour, {thickness:.1f} nm layer: {displaced:.1e} eV/site")
print("tests ok")
```

Printed output:

```
temperature: 900 K; kT: 0.07756 eV
pressure: 1.0e-07 Torr; atomic mass: 120 u
binding: 3.20 eV; vibrational quantum: 0.015 eV
site area: 0.15 nm^2
thermal wavelength: 0.005312 nm
vibrational partition function q: 137.58
chemical potential mu: -3.3561 eV
adsorbed-atom free energy f: -3.5819 eV
mu - f: 0.2258 eV; z: 18.374
coverage theta: 0.94838; empty fraction: 0.05162
reduction R, formula: 0.22987 eV/site
R, enumeration of 10 sites: 0.22987 eV/site
R, Gibbs integral: 0.22987 eV/site
reduction per area: 1.5325 eV/nm^2
reduction per area: 0.2455 J/m^2
part theta*(mu-f): 0.21411 eV/site
part T*s_mix: 0.01576 eV/site
Helmholtz change: -3.4128 eV/site
dilute test: theta 0.000833, R/(kT theta) 1.000417
at theta 0.10: R = 0.00817 eV/site
at theta 0.50: R = 0.05376 eV/site
at theta 0.90: R = 0.17858 eV/site
at theta 0.99: R = 0.35716 eV/site
at 800 K, same pressure: theta 0.99967, R 0.55211 eV/site
at 1000 K, same pressure: theta 0.23838, R 0.02347 eV/site
binding -0.1 eV: theta 0.83501, R 0.13974 eV/site
binding +0.1 eV: theta 0.98523, R 0.32691 eV/site
neighbour energy +0.05 eV: theta 0.72402
  true R 0.15796, -kT ln(1-theta) 0.09985 eV/site
  shift of R, width 6 to 8: -5.2e-08 eV/site
neighbour energy -0.05 eV: theta 0.99583
  true R 0.32608, -kT ln(1-theta) 0.42492 eV/site
  shift of R, width 6 to 8: -5.6e-17 eV/site
upper-layer binding: 2.7 eV; z_upper: 0.0291
R with upper layers: 0.23205 eV/site
degenerate free atom: theta 0.82122, R 0.13352 eV/site
arrival rate per empty site: 0.01603 1/s
desorption rate per atom: 0.000873 1/s
coverage relaxation time: 59.2 s
growth rate: 0.10 monolayer/s
fraction lost per monolayer: 0.01
incorporation rate per atom: 0.0010 1/s
with incorporation: theta 0.89542, R 0.17511 eV/site
layer mu minus vapour mu: -0.0592 eV
displaced vapour, 0.3 nm layer: 3.7e-15 eV/site
tests ok
```
